# The Cowley-Sze Pinning Factor and Its Two Limits: a program that tests the result

```python
"""Schottky barrier with uniform interface states and a thin dielectric gap.

Result under test:
    barrier = S*(work_function - affinity) + (1-S)*neutrality_depth
    S = 1/(1 + e^2*D*delta/(eps_gap*eps0))
D: interface states per area and energy; delta: gap thickness;
neutrality_depth: conduction edge minus charge-neutrality level;
barrier: conduction edge minus Fermi level at the interface.
Internal units: eV, V, nm; densities are per nm^2 (and per eV).
The independent solution combines a finite-difference Poisson equation,
numerical Fermi filling and a root search. A second one minimizes energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Round model inputs; scandium's work function is a rough value.
metals = {"scandium": 3.5, "metal A": 4.5, "metal B": 5.5}
affinity, band_gap, neutrality_depth = 4.2, 2.0, 0.5
delta, eps_gap = 0.3, 1.0
D = 0.5
layer_thickness, eps_layer = 0.65, 6.0
donors = 0.01
mass_ratio, band_degeneracy = 0.5, 4
pushback = 0.3
lateral_width = 5.0
attempt_rate = 1e14

e_over_eps0 = const.e / const.epsilon_0 * 1e9       # V nm
per_cm2 = 1e14                                    # nm^-2 to cm^-2
boltzmann_ev = const.k / const.e
cold = 0.002                                      # thermal energy, eV
energy_grid = np.linspace(0.0, band_gap, 10001)    # from valence edge
neutral_level = band_gap - neutrality_depth
band_dos = (band_degeneracy * mass_ratio * const.m_e
            / (2 * np.pi * const.hbar**2) * const.e * 1e-18)


def pinning(density):
    return 1 / (1 + e_over_eps0 * density * delta / eps_gap)


def barrier_formula(work_function, density):
    s = pinning(density)
    return s * (work_function - affinity) + (1 - s) * neutrality_depth


# Poisson equation: metal potential zero, no field beyond the layer.
step = 0.005
gap_cells = round(delta / step)
layer_cells = round(layer_thickness / step)
cell_eps = np.r_[np.full(gap_cells, eps_gap),
                 np.full(layer_cells, eps_layer)]
coupling = cell_eps / (e_over_eps0 * step)
poisson = (np.diag(coupling + np.r_[coupling[1:], 0.0])
           - np.diag(coupling[1:], 1) - np.diag(coupling[1:], -1))


def mean_potential(weights):
    """Charge-weighted potential for one elementary charge per nm^2."""
    return weights @ np.linalg.solve(poisson, weights)


sheet_weights = np.zeros(gap_cells + layer_cells)
sheet_weights[gap_cells - 1] = 1.0
sheet_response = mean_potential(sheet_weights)
slab_weights = np.zeros_like(sheet_weights)
slab_weights[gap_cells - 1:] = 1.0
slab_weights[[gap_cells - 1, -1]] = 0.5
slab_weights /= slab_weights.sum()
slab_response = mean_potential(slab_weights)
slab_expected = e_over_eps0 * (delta / eps_gap
                              + layer_thickness / (3 * eps_layer))
assert abs(slab_response / slab_expected - 1) < 1e-4


def solve_barrier(work_function, density=D, thermal=cold,
                  response=sheet_response, fixed_charge=0.0,
                  free_electrons=False):
    """Self-consistent barrier; density is a number or a function."""
    dos = density if callable(density) else (lambda x: density + 0 * x)
    neutral_count = quad(dos, 0, neutral_level)[0]
    dos_values = dos(energy_grid)

    def mismatch(barrier):
        fermi = band_gap - barrier
        filling = expit((fermi - energy_grid) / thermal)
        occupied = trapezoid(dos_values * filling, energy_grid)
        charge = neutral_count - occupied + fixed_charge
        if free_electrons:
            charge -= band_dos * thermal * np.logaddexp(
                0, -barrier / thermal)
        return work_function - affinity - barrier - response * charge

    return brentq(mismatch, -2.0, band_gap + 2.0, xtol=1e-12)


def energy_barrier(work_function):
    """Minimize energy of electrons moved from metal to the states."""
    def total_energy(level_shift):
        number = D * level_shift
        transfer = number * (work_function - affinity - neutrality_depth)
        filling = quad(lambda x: D * x, 0, level_shift)[0]
        field = e_over_eps0 * number / eps_gap
        return (transfer + filling
                + 0.5 * eps_gap * field**2 * delta / e_over_eps0)

    best = minimize_scalar(total_energy, bounds=(-1.4, 0.5),
                           method="bounded", options={"xatol": 1e-10})
    return neutrality_depth - best.x


# Barrier and slope by both independent routes.
solved = {name: solve_barrier(w) for name, w in metals.items()}
for name, work in metals.items():
    assert 0 < solved[name] < band_gap
    assert abs(solved[name] - barrier_formula(work, D)) < 1e-6
    assert abs(energy_barrier(work) - solved[name]) < 1e-6
S = pinning(D)
numerical_slope = (solved["metal B"] - solved["scandium"]) / (
    metals["metal B"] - metals["scandium"])
assert abs(numerical_slope - S) < 1e-6

# Capacitances in microfarad per square centimetre.
gap_capacitance = eps_gap * const.epsilon_0 / (delta * 1e-9) * 100
state_capacitance = const.e * D * 1e18 * 100
assert abs(gap_capacitance / (gap_capacitance + state_capacitance)
           - numerical_slope) < 1e-6

# Both limits, including a vanishing gap at fixed state density.
test_work = metals["metal B"]
mott_barrier = test_work - affinity
assert abs(solve_barrier(test_work, D * 1e-6) - mott_barrier) < 1e-4
assert abs(solve_barrier(test_work, response=sheet_response * 1e-6)
           - mott_barrier) < 1e-4
strong_density = D * 1e4
strong_barrier = solve_barrier(test_work, strong_density)
assert abs(strong_barrier - neutrality_depth) < 1e-4
strong_charge = strong_density * (strong_barrier - neutrality_depth)
limit_charge = ((mott_barrier - neutrality_depth) * eps_gap
                / (e_over_eps0 * delta))
assert abs(strong_charge / limit_charge - 1) < 1e-3
sweep = []
for density_cm in (1e11, 1e12, 1e13, 1e14, 1e15, 1e16):
    density = density_cm / per_cm2
    value = solve_barrier(test_work, density)
    assert abs(value - barrier_formula(test_work, density)) < 1e-6
    sweep.append((density_cm, pinning(density), value))

# Density at which the cold scandium barrier first becomes positive,
# with free electrons left out.
sc_work, sc_barrier = metals["scandium"], solved["scandium"]
onset_density = ((affinity - sc_work) / neutrality_depth
                 * eps_gap / (e_over_eps0 * delta))
assert solve_barrier(sc_work, 0.9 * onset_density) < 0
assert solve_barrier(sc_work, 1.1 * onset_density) > 0


# A nonuniform density gives a local, rather than constant, slope.
def curved_density(energy):
    return D * (1 + 4 * (energy - neutral_level)**2)


def local_slope(work):
    high = solve_barrier(work + 0.01, curved_density)
    low = solve_barrier(work - 0.01, curved_density)
    return (high - low) / 0.02


curved_slopes = []
for work in (sc_work, test_work):
    fermi = band_gap - solve_barrier(work, curved_density)
    slope = local_slope(work)
    assert abs(slope - pinning(curved_density(fermi))) < 1e-3
    curved_slopes.append(slope)
assert abs(curved_slopes[0] - curved_slopes[1]) > 0.01

# Charge and signed field (positive from metal to semiconductor).
state_charge = D * (sc_barrier - neutrality_depth)
vacuum_step = sc_work - affinity - sc_barrier
gap_field = -vacuum_step / delta
assert abs(gap_field + e_over_eps0 * state_charge / eps_gap) < 1e-5

# Shifts caused by charge, temperature, thickness and push-back.
donor_shift = solve_barrier(sc_work, fixed_charge=donors) - sc_barrier
assert abs(donor_shift + S * sheet_response * donors) < 1e-6
thermal_shifts = {}
for temperature in (300, 400):
    thermal_shifts[temperature] = solve_barrier(
        sc_work, thermal=boltzmann_ev * temperature,
        free_electrons=True) - sc_barrier
assert 0 < thermal_shifts[300] < thermal_shifts[400] < abs(donor_shift)
thickness_shift = solve_barrier(sc_work, response=slab_response) - sc_barrier
pushback_shift = solve_barrier(sc_work - pushback) - sc_barrier
assert abs(pushback_shift + S * pushback) < 1e-6


# WKB tunnelling through the gap and through the lateral barrier.
# Image forces and matching prefactors are left out; in so thin a gap,
# image forces can raise the transmission by orders of magnitude.
def decay_rate(height, mass=1.0):
    return np.sqrt(2 * mass * const.m_e * height * const.e) / const.hbar * 1e-9


gap_action = quad(lambda x: decay_rate(
    sc_work + (sc_barrier + affinity - sc_work) * x / delta), 0, delta)[0]
gap_transmission = np.exp(-2 * gap_action)
exchange_time_ps = 1e12 / (attempt_rate * gap_transmission)


def lateral_exponent(energy):
    height = sc_barrier - energy
    return (4 / 3 * decay_rate(height, mass_ratio)
            * lateral_width * height / sc_barrier)


trial = 0.3 * sc_barrier
turning_point = lateral_width * (1 - trial / sc_barrier)
direct_exponent = 2 * quad(lambda x: decay_rate(max(
    sc_barrier * (1 - x / lateral_width) - trial, 0), mass_ratio),
    0, turning_point)[0]
assert abs(direct_exponent / lateral_exponent(trial) - 1) < 1e-6
room = boltzmann_ev * 300
tunnel_ratio = quad(lambda x: np.exp((sc_barrier - x) / room
                                     - lateral_exponent(x)) / room,
                    0, sc_barrier)[0]
apparent_lowering = room * np.log1p(tunnel_ratio)

print(f"Affinity {affinity:.2f} eV; band gap {band_gap:.2f} eV")
print(f"Neutrality depth {neutrality_depth:.2f} eV")
print(f"Gap thickness {delta:.2f} nm; relative permittivity {eps_gap:.1f}")
print(f"Interface-state density {D * per_cm2:.2e} cm^-2 eV^-1")
print(f"Alpha {1 / S - 1:.4f}; pinning factor S {S:.4f}")
print(f"Slope from self-consistent barriers {numerical_slope:.4f}")
print(f"Gap capacitance {gap_capacitance:.3f} uF/cm2")
print(f"Interface-state capacitance {state_capacitance:.3f} uF/cm2")
for name, work in metals.items():
    print(f"{name}: work function {work:.2f} eV, "
          f"Schottky-Mott {work - affinity:.2f} eV, "
          f"barrier {solved[name]:.4f} eV")
print(f"Scandium barrier by energy minimum {energy_barrier(sc_work):.4f} eV")
print(f"Scandium barrier onset density without free electrons {onset_density * per_cm2:.3e} "
      "cm^-2 eV^-1")
print(f"Scandium Fermi level above neutrality "
      f"{neutrality_depth - sc_barrier:.4f} eV")
print(f"Scandium state charge {state_charge * per_cm2:.3e} e/cm2")
print(f"Scandium state charge "
      f"{state_charge * per_cm2 * const.e * 1e6:.3f} uC/cm2")
print(f"Scandium vacuum-level step {vacuum_step:.4f} eV")
print(f"Scandium gap field {gap_field * 10:.2f} MV/cm")
print("Sweep for metal B: D (cm^-2 eV^-1), S, barrier (eV)")
for density_cm, factor, value in sweep:
    print(f"  {density_cm:.0e}  {factor:.5f}  {value:.5f}")
print(f"Metal B limiting state charge {limit_charge * per_cm2:.3e} e/cm2")
print(f"Curved D: slope at scandium {curved_slopes[0]:.4f}, "
      f"at metal B {curved_slopes[1]:.4f}")
print(f"Donor density {donors * per_cm2:.1e} cm^-2; "
      f"barrier shift {donor_shift * 1000:.2f} meV")
print(f"Band mass {mass_ratio:.2f} m0; spin-valley degeneracy "
      f"{band_degeneracy}")
for temperature, shift in thermal_shifts.items():
    print(f"Thermal and free-electron shift at {temperature} K "
          f"{shift * 1000:.3f} meV")
print(f"Layer thickness {layer_thickness:.2f} nm; permittivity "
      f"{eps_layer:.1f}; shift {thickness_shift * 1000:.2f} meV")
print(f"Push-back {pushback:.2f} eV; barrier shift "
      f"{pushback_shift * 1000:.2f} meV")
print(f"Gap tunnelling probability without image forces {gap_transmission:.2e}")
print(f"Attempt rate {attempt_rate:.1e} s^-1; exchange time without image forces "
      f"{exchange_time_ps:.2f} ps")
print(f"Lateral barrier width {lateral_width:.1f} nm")
print(f"Lateral tunnelling/thermionic flux at 300 K {tunnel_ratio:.2f}")
print(f"Apparent barrier lowering from flux at 300 K, ideal prefactor "
      f"{apparent_lowering * 1000:.1f} meV")
print("every check passed")
```

Output:

```
Affinity 4.20 eV; band gap 2.00 eV
Neutrality depth 0.50 eV
Gap thickness 0.30 nm; relative permittivity 1.0
Interface-state density 5.00e+13 cm^-2 eV^-1
Alpha 2.7143; pinning factor S 0.2692
Slope from self-consistent barriers 0.2692
Gap capacitance 2.951 uF/cm2
Interface-state capacitance 8.011 uF/cm2
scandium: work function 3.50 eV, Schottky-Mott -0.70 eV, barrier 0.1769 eV
metal A: work function 4.50 eV, Schottky-Mott 0.30 eV, barrier 0.4462 eV
metal B: work function 5.50 eV, Schottky-Mott 1.30 eV, barrier 0.7154 eV
Scandium barrier by energy minimum 0.1769 eV
Scandium barrier onset density without free electrons 2.579e+13 cm^-2 eV^-1
Scandium Fermi level above neutrality 0.3231 eV
Scandium state charge -1.615e+13 e/cm2
Scandium state charge -2.588 uC/cm2
Scandium vacuum-level step -0.8769 eV
Scandium gap field 29.23 MV/cm
Sweep for metal B: D (cm^-2 eV^-1), S, barrier (eV)
  1e+11  0.99460  1.29568
  1e+12  0.94851  1.25881
  1e+13  0.64815  1.01852
  1e+14  0.15556  0.62445
  1e+15  0.01809  0.51447
  1e+16  0.00184  0.50147
Metal B limiting state charge 1.474e+13 e/cm2
Curved D: slope at scandium 0.2139, at metal B 0.2393
Donor density 1.0e+12 cm^-2; barrier shift -14.62 meV
Band mass 0.50 m0; spin-valley degeneracy 4
Thermal and free-electron shift at 300 K 0.147 meV
Thermal and free-electron shift at 400 K 1.057 meV
Layer thickness 0.65 nm; permittivity 6.0; shift 26.12 meV
Push-back 0.30 eV; barrier shift -80.77 meV
Gap tunnelling probability without image forces 2.25e-03
Attempt rate 1.0e+14 s^-1; exchange time without image forces 4.45 ps
Lateral barrier width 5.0 nm
Lateral tunnelling/thermionic flux at 300 K 5.60
Apparent barrier lowering from flux at 300 K, ideal prefactor 48.8 meV
every check passed
```
